\section*{Projecting oxide breakdown lifetime from a mission profile: a referee's comment}

\section{The argument under review}

The manuscript projects the breakdown lifetime of a 7 nm SiO$_2$ gate oxide whose voltage and temperature change during use. It divides the use into five states. State $i$ takes a fraction $f_i$ of the time, with $\sum_i f_i=1$, and a chip held permanently in that state would live a time $\tau_i$. The projected lifetime is then taken to be
\begin{equation}
t_{\rm A}=\sum_i f_i\tau_i ,
\label{eq:arith}
\end{equation}
on the ground that each state should count in proportion to the time spent in it. The result is about 1900 years against a target of 15 years, and the manuscript concludes that the margin is ample.

I accept the fractions and the individual lifetimes. My objection is to equation (\ref{eq:arith}). One state in the profile has $\tau=0.110$ years and occupies 1\% of the time. In 15 years the chip would spend 0.15 years in it, which exceeds the whole lifetime stated for that state, even with no other stress. The 15-year claim therefore contradicts the manuscript's own inputs, unless damage heals between exposures, which the manuscript does not assume.

\section{What adds up over time}

Let $N$ measure the degradation of the oxide, for instance its defect density, with $N=0$ when new and breakdown at $N=N_c$. Suppose that the state sets the speed of degradation but not its course:
\begin{equation}
\frac{dN}{dt}=k(t)\,g(N),\qquad g(N)>0 .
\label{eq:rate}
\end{equation}
Here $k(t)=k_i$ while the chip is in state $i$, and $g$ is the same function in all states. There is no recovery. Dividing by $g$ and integrating from the new condition to breakdown at time $t_b$ gives
\begin{equation}
\int_0^{t_b}k(t)\,dt=\int_0^{N_c}\frac{dN}{g(N)}\equiv C .
\label{eq:C}
\end{equation}
The constant $C$ does not depend on the stress history. In a permanent state $i$ the left side is $k_i\tau_i$, so $k_i=C/\tau_i$. Inserting this in (\ref{eq:C}) and dividing by $C$ turns the breakdown condition into
\begin{equation}
D(t_b)=1,\qquad D(t)=\int_0^{t}\frac{dt'}{\tau(t')} .
\label{eq:damage}
\end{equation}
This is linear damage accumulation: each interval consumes the fraction $dt/\tau$ of a life. The consumed fractions add even when $N$ itself does not grow linearly in time. What is needed is the product form of (\ref{eq:rate}).

Now let the profile repeat with period $P$. One period contains the time $f_iP$ in state $i$ and adds
\begin{equation}
\Delta D=\sum_i\frac{f_iP}{\tau_i}=\frac{P}{t_{\rm H}},\qquad
\frac{1}{t_{\rm H}}\equiv\sum_i\frac{f_i}{\tau_i}.
\label{eq:harm}
\end{equation}
After $m$ complete periods $D=mP/t_{\rm H}$. Choose $m$ so that $mP\le t_{\rm H}<(m+1)P$. Then $D(mP)\le1<D((m+1)P)$, and since $D$ increases steadily, breakdown falls in the same period as $t_{\rm H}$. Hence
\begin{equation}
|t_b-t_{\rm H}|<P
\label{eq:period}
\end{equation}
for any order of the states within the period. When $P\ll t_{\rm H}$, the projected lifetime is $t_{\rm H}$, the time-weighted \emph{harmonic} mean.

\section{Does the scatter between chips change this?}

Breakdown is random, so $\tau_i$ must refer to a stated failed fraction $q$. Suppose that the state multiplies the rates of all microscopic steps by the common factor $k(t)$. Measured on the clock $K=\int k\,dt$, the random process is then the same for every stress history, and a fraction $q$ of the chips has failed when $K$ reaches some value $K_q$. In a permanent state $\tau_{q,i}=K_q/k_i$. Under a rapidly repeated profile $K=t\sum_i f_ik_i$, so that
\begin{equation}
t_q=\frac{K_q}{\sum_i f_ik_i}=\frac{1}{\sum_i f_i/\tau_{q,i}} .
\end{equation}
The harmonic rule holds for each quantile separately, provided that all the $\tau_i$ refer to the same quantile and the same oxide area.

A simulation can test this derivation without adding up consumed fractions. It assumes the common rate factor, so it does not show that a real oxide has one. Each of 3000 devices has 60 columns of 3 cells. Cells become defective at random at the rate of the present state, and the first completely defective column breaks the device. The rates are 1, 4 and 20, the time fractions 0.6, 0.3 and 0.1, and the period is 0.002, in units of the inverse of the lowest rate. The median life under cycling is 0.0675. The medians simulated in the three permanent states have the harmonic mean 0.0676 and the arithmetic mean 0.174. For the 10\% quantile the three numbers are 0.0338, 0.0339 and 0.087. With 3000 devices the sampling error of each cycled quantile is about 0.0007, and the finite period can shift it by up to about 0.001 depending on the order of the states, so the agreement is established to a few per cent and not to the last digit.

The arithmetic mean does answer a question, but a different one. If a fraction $f_i$ of a fleet stays in state $i$ for its whole life, the mean life of the fleet is the arithmetic mean of the mean lives in the states. In the same model a fleet assigned in this way had a mean life of 0.181, with a sampling error of about 0.003, against 0.179 from the weighted average. The manuscript concerns chips that each pass through all the states, and for them (\ref{eq:arith}) is the wrong average.

\section{The sign and size of the error}

The arithmetic mean errs on the unsafe side. Writing $f_i=\sqrt{f_i\tau_i}\,\sqrt{f_i/\tau_i}$ and using the Cauchy--Schwarz inequality,
\begin{equation}
1=\Big(\sum_i f_i\Big)^2\le\Big(\sum_i f_i\tau_i\Big)\Big(\sum_i\frac{f_i}{\tau_i}\Big)=\frac{t_{\rm A}}{t_{\rm H}} .
\end{equation}
Equality requires equal lifetimes in all occupied states.

Two states show how large the error becomes. Let the harsh state have lifetime $\tau_h$ and time fraction $f$, and let the mild one have lifetime $R\tau_h$ with $R>1$. Then
\begin{align}
t_{\rm H}&=\frac{R\tau_h}{1-f+fR},\qquad t_{\rm A}=R\tau_h\Big(1-f+\frac fR\Big),\\
\frac{t_{\rm A}}{t_{\rm H}}&=(1-f+fR)\Big(1-f+\frac fR\Big)\nonumber\\
&=(1-f)^2+f^2+f(1-f)\Big(R+\frac1R\Big)\nonumber\\
&=1+f(1-f)\frac{(R-1)^2}{R}.
\end{align}
The last line uses $(1-f)^2+f^2=1-2f(1-f)$ and $R+1/R-2=(R-1)^2/R$. There are two limits for small $f$. If $fR\ll1$, the harsh state is too rare to matter: $t_{\rm H}\approx R\tau_h$, and the two means nearly agree. If $fR\gg1$, then $t_{\rm H}\approx\tau_h/f$, and the mild lifetime drops out of the answer. In that regime a better mild state raises $t_{\rm A}$ and leaves the real projection almost unchanged.

\section{Which state dominates?}

It is tempting to replace the manuscript's rule by ``the harshest state decides''. That is not correct either. The share of the damage done in state $i$ is
\begin{equation}
d_i=\frac{f_i/\tau_i}{\sum_j f_j/\tau_j}=\frac{f_it_{\rm H}}{\tau_i},\qquad \sum_i d_i=1 ,
\end{equation}
so the dominant state has the largest $f_i/\tau_i$, which need not be the state with the smallest $\tau_i$. The share is also the sensitivity of the projection. From $\ln t_{\rm H}=-\ln\sum_j f_j/\tau_j$ and $\partial(1/\tau_i)/\partial\ln\tau_i=-1/\tau_i$,
\begin{equation}
\frac{\partial\ln t_{\rm H}}{\partial\ln\tau_i}=\frac{f_i/\tau_i}{\sum_j f_j/\tau_j}=d_i .
\end{equation}
A 1\% error in $\tau_i$ moves the projection by $d_i$ per cent. Finally, the sum of $n$ positive terms lies between its largest term and $n$ times that term, which gives a quick estimate:
\begin{equation}
\frac1n\min_i\frac{\tau_i}{f_i}\le t_{\rm H}\le\min_i\frac{\tau_i}{f_i}.
\label{eq:bound}
\end{equation}

\section{The manuscript's case, recalculated}

The lifetimes are extrapolated from a stress test at oxide field $E_0=10$ MV/cm and $T_0=398$ K, in which 63.2\% of capacitors of area $10^{-4}$ cm$^2$ fail within $t_{63}=200$ s. The model is
\begin{equation}
\tau_i=s\,t_{63}\exp[\gamma(E_0-E_i)]\exp\!\Big[\frac{E_a}{k_B}\Big(\frac1{T_i}-\frac1{T_0}\Big)\Big],
\label{eq:tau}
\end{equation}
with $\gamma=3.5$ cm/MV and $E_a=0.7$ eV. The factor $s$ converts from capacitor to chip. The chip has 0.1 cm$^2$ of oxide, equivalent to 1000 independent capacitors, and the allowed failed fraction is $F=10^{-4}$. With Weibull slope $\beta=4$ the surviving fraction of chips is $\exp[-1000(t/t_{63})^\beta]$. Setting this equal to $1-F$ gives
\begin{equation}
s=\Big[\frac{-\ln(1-F)}{1000}\Big]^{1/\beta}\approx(10^{-7})^{1/4}=0.0178 .
\end{equation}
For the peak state, 4.0 V across 7 nm is 5.714 MV/cm. The field factor is $e^{15.0}=3.27\times10^6$ and the temperature factor at 423 K is $e^{-1.206}=0.299$. Hence $\tau=0.0178\times200\ {\rm s}\times3.27\times10^6\times0.299\approx3.5\times10^6$ s, or 0.110 years. The five states are:

\begin{center}
\begin{tabular}{lccccc}
State & V & K & $f_i$ & $\tau_i$ (years) & $d_i$\\
standby & 3.3 & 313 & 0.60 & 3115 & 0.002\\
drive & 3.3 & 358 & 0.32 & 119 & 0.022\\
hot & 3.6 & 398 & 0.07 & 2.72 & 0.214\\
peak & 4.0 & 423 & 0.00999 & 0.110 & 0.753\\
surge & 4.5 & 423 & 0.00001 & 0.00905 & 0.009
\end{tabular}
\end{center}

In the order of the table, the damage rates $f_i/\tau_i$ add to
\begin{equation}
0.00019+0.00268+0.02571+0.09059+0.00110=0.1203\ \text{per year},
\end{equation}
so $t_{\rm H}=8.3$ years, or $2.6\times10^8$ s. The arithmetic mean, 1908 years, is too long by a factor of 230. Nearly all of it comes from standby, $0.6\times3115=1869$ years, the state that does 0.2\% of the damage. Within this model the chip misses its target. At small $F$ the failed fraction grows as $t^\beta$, so at 15 years it is $10^{-4}(15/8.31)^4=1.1\times10^{-3}$, more than ten times the allowance.

The surge is the harshest state, with a permanent-stress life of 3.3 days, yet it does 0.9\% of the damage because it is so rare. The peak state dominates. The upper bound in (\ref{eq:bound}), from this state alone, is 11.0 years. Removing all standby damage, with the time fractions kept, raises the projection from 8.31 to 8.33 years. Moving half of the peak time to standby raises it to 13.3 years.

Averaging the stress instead of the lifetime is no remedy. At the mean voltage of 3.33 V and mean temperature of 334 K, equation (\ref{eq:tau}) gives 513 years. The damage rate is strongly nonlinear in voltage and temperature, and its value at the mean stress is not its mean value.

The order of the states matters within the limit (\ref{eq:period}). I integrated (\ref{eq:rate}) numerically with $g=1-N$ and $k_i=0.5/\tau_i$, a growth law that slows as sites for new defects run out. A daily cycle gave breakdown within a day of $t_{\rm H}$. With a yearly cycle in the order of the table, breakdown came at 8.99 years; in the reverse order, at 8.00 years. After eight years $D=8\times0.1203=0.962$ in both cases. In both cases breakdown falls in the next peak period. In the reverse order this period comes at the start of the year and consumes nearly all of the remaining 0.038. In the order of the table it comes at the end, after the milder states have consumed 0.029, and it supplies the last 0.009.

\section{Where the harmonic rule itself fails}

The rule rests on the common function $g$. Suppose instead that $N=(t/\tau_i)^{a_i}$ under constant stress, with breakdown at $N=1$ and an exponent that depends on the state. Half a life in state 1 leaves $N=0.5^{a_1}$. State 2 would have reached this level after the fraction $N^{1/a_2}=0.5^{a_1/a_2}$ of its own life, so the fraction $1-0.5^{a_1/a_2}$ remains. The consumed fractions add to
\begin{equation}
0.5+1-0.5^{a_1/a_2}=1.5-0.5^{a_1/a_2},
\end{equation}
which equals 1 for $a_1=a_2$. For exponents 0.4 then 0.6 the sum is 0.87, and in the opposite order it is 1.15. For this single change of state, linear accumulation is therefore off by about 15\% of a life, with a sign set by the order. Under rapid cycling the order drops out, and the consumed fractions add to at most 1, so the harmonic rule can then only overestimate the life. The size depends only on the ratio of the exponents. For these two it is up to about 4\%; for a ratio of 2 it is up to about 12\%, and for a ratio of 4 up to about 47\%. These errors are small beside a factor of 230, but the authors should check, with tests at several fields and temperatures, that the Weibull slope stays the same, since a changing slope signals that the states do not share one process. Recovery during unstressed intervals would also break the rule, and would lengthen the life. Early failures from defective oxide form a separate population and are not covered.

\section{How far can the 8 years be trusted?}

The parameters are rough typical values for thick-oxide input/output transistors, for which 3.3 V on about 7 nm is an ordinary operating point. The peak and surge voltages lie 21\% and 36\% above it, which is severe. The peak voltage is the main reason why the projection is so short: with 3.3 V in the peak state, at the same temperature, the life would be 31 years, whereas the same change in the surge state alone gives only 8.4 years. The least secure assumption is the exponential field law, which is carried from 10 MV/cm down to about 5 MV/cm. Two other laws in use are a power law, $\tau\propto E^{-\gamma E_0}$, and a reciprocal law, $\tau\propto\exp(\gamma E_0^2/E)$. Both are matched here to the same life and slope at $E_0$. Their logarithmic slopes, $\gamma E_0/E$ and $\gamma E_0^2/E^2$, exceed $\gamma$ at lower fields, so they predict longer lives: 970 years and $4\times10^5$ years. The verdict on the 15-year target thus depends on the field law, and the test at one field cannot settle it. Longer tests at lower fields are needed.

The field law also affects which state matters. Under the reciprocal law the ratio of surge to peak damage is
\begin{equation}
\frac{0.00001}{0.00999}\exp\!\Big[350\Big(\frac1{5.714}-\frac1{6.429}\Big)\Big]\approx0.9 ,
\end{equation}
with $\gamma E_0^2=350$ MV/cm. The peak share falls to 0.52, and the surge does almost as much damage. A state that is negligible under one law can be a main concern under another.

The other corrections are smaller. Each is applied alone to the 8.3 years, with the exponential law and the test result held fixed:
\begin{itemize}
\item If 0.7 eV is the activation energy at the test field, and it rises by $\gamma k_BT_0=0.12$ eV for each MV/cm below that field, the life is 4.0 years.
\item A Weibull slope of 3.5 instead of 4 gives 4.7 years, through the factor $s$.
\item An extra 0.1 V across the oxide in every state gives 5.0 years.
\item Suppose that the listed voltages are gate voltages, that the flat-band voltage and the surface potential of the substrate cancel, and that the bias depletes a polysilicon gate doped to $10^{20}$ cm$^{-3}$. The full-depletion formula then gives a drop of 0.11 V in the gate at peak and a life of 14 years. That formula is too crude here, because the bands bend by only a few $k_BT$ and many electrons remain. With Fermi--Dirac statistics the drop is about 0.16 V and the life about 18 years, so at this doping the correction alone carries the projection past the 15-year target. The result is sensitive to the doping: the life is about 14 years at $2\times10^{20}$ cm$^{-3}$ and about 27 years at $5\times10^{19}$ cm$^{-3}$.
\item The tunnel current in the surge state, estimated with the zero-temperature Fowler--Nordheim formula, a barrier of 3.1 eV and an oxide mass of $0.42\,m_e$ as $2\times10^{-9}$ A/cm$^2$, dissipates $10^{-8}$ W/cm$^2$, or about 1 nW over the chip's oxide. At 423 K the thermal spread of the electrons raises these values by a factor of two to three. The current is only a rough estimate, since a mass of $0.5\,m_e$ lowers it more than thirtyfold, but the heating is negligible in either case.
\end{itemize}

\section{Changes requested}

Equation (\ref{eq:arith}) should be replaced by (\ref{eq:harm}), with the quantile, the oxide area and the repetition period stated. The damage shares should be tabulated for each field law that the data allow, because they show which lifetimes need to be measured better. The claim of ample margin should be withdrawn until tests at lower fields support it. Most of the values behind this comment are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
oxide thickness 7.0 nm; gamma 3.5 cm/MV
activation energy 0.7 eV; Weibull slope 4.0
test: 10.0 MV/cm, 398.0 K, t63 200.0 s
areas: test 0.0001 cm2, chip 0.1 cm2
failed fraction of chips 0.0001
t63-to-chip life factor 0.01778
state: V, MV/cm, K, time fraction, life in years, damage share
standby: 3.3, 4.714, 313, 0.60000, 3115, 0.00160
drive: 3.3, 4.714, 358, 0.32000, 119.3, 0.02229
hot: 3.6, 5.143, 398, 0.07000, 2.722, 0.21377
peak: 4.0, 5.714, 423, 0.00999, 0.1103, 0.75315
surge: 4.5, 6.429, 423, 0.00001, 0.009052, 0.00918
damage rates f/tau (1/year): 1.926e-04 2.682e-03 2.571e-02 9.059e-02 1.105e-03
sum of damage rates 0.12028 1/year
harmonic life 8.314 years = 2.624e+08 s
arithmetic mean 1907.6 years
arithmetic / harmonic 229.5
bound min(tau/f) 11.039 years
mean stress 3.3280 V, 334.45 K
life at mean stress 512.7 years
failed fraction at 15.0 years 1.059e-03
life without standby damage 8.327 years
life with half the peak time 13.335 years
stepped defects, daily cycle: 8.315 years
yearly cycle, mild first: 8.991 years
yearly cycle, harsh first: 8.004 years
percolation rates [ 1.  4. 20.] fractions [0.6 0.3 0.1]
quantile 0.5: cycled 0.0675, harmonic 0.0676, arithmetic 0.1738 (1/rate unit)
quantile 0.1: cycled 0.0338, harmonic 0.0339, arithmetic 0.0868 (1/rate unit)
fleet mean 0.1811, arithmetic 0.1794
cycled mean life 0.0696 (1/rate unit)
life-fraction sum, exponents 0.4 then 0.6: 0.8700
life-fraction sum, exponents 0.6 then 0.4: 1.1464
exponential field law: 8.314 years, peak share 0.7531
power field law: 971.3 years, peak share 0.8964
reciprocal field law: 4.452e+05 years, peak share 0.5246
field-dependent activation energy: 4.029 years
Weibull slope 3.5: 4.675 years
0.1 V more in every state: 5.042 years
gate doping 1e+20 cm-3, drop at peak 0.1109 V
life with gate depletion 14.100 years
tunnel current: peak 1.67e-11, surge 2.32e-09, test 3.80e-03 A/cm2
tunnel heating in surge 1.05e-08 W/cm2
charge through oxide in test 0.760 C/cm2
\end{verbatim}
